# Does a simple trial function bind the hydride ion?: verification in Python

```python
"""Hydride ion H- (Z = 1, fixed nucleus, nonrelativistic, spin singlet).

Result under test: the trial function exp(-z(r1+r2)) has its lowest energy
-(11/16)^2 = -0.4727 hartree at z = 11/16, above the threshold -1/2 hartree
(H atom + free electron), while exp(-a r1 - b r2) + exp(-b r1 - a r2)
reaches -0.5133 hartree, below the threshold.

Symbols: a, b = exponents (1/bohr); t = b/a; S2 = squared overlap of the two
normalized 1s functions; sym = 1 for the symmetrized function, 0 for the
plain product exp(-a r1 - b r2). Energy parts are ordered as
(kinetic, nuclear attraction, electron repulsion), in hartree.
"""
from fractions import Fraction
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import ao2mo, gto, scf

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
THRESHOLD = -0.5


def overlap_squared(a, b):
    return 64 * a**3 * b**3 / (a + b)**6


def coulomb(a, b):
    return a * b * (a**2 + 3 * a * b + b**2) / (a + b)**3


def parts_formula(a, b, sym):
    """Derived closed formulas; they also accept exact fractions."""
    s2 = sym * overlap_squared(a, b)
    kinetic = ((a**2 + b**2) / 2 + s2 * a * b) / (1 + s2)
    repulsion = (coulomb(a, b) + s2 * 5 * (a + b) / 16) / (1 + s2)
    return kinetic, -(a + b), repulsion


X_NODES, X_WEIGHTS = np.polynomial.legendre.leggauss(60)
R_NODES, R_WEIGHTS = np.polynomial.legendre.leggauss(160)


def parts_quadrature(a, b, sym):
    """Expectation values straight from the wave function and its gradient.

    The larger radius is r, the smaller one x*r with 0 < x < 1, so that the
    angular average 1/r of the repulsion is smooth in each of both regions.
    """
    r_max = 22.0 / min(a, b)
    r = (0.5 * r_max * (R_NODES + 1))[:, None]
    x = (0.5 * (X_NODES + 1))[None, :]
    weight = 0.25 * r_max * R_WEIGHTS[:, None] * X_WEIGHTS[None, :] * r
    norm = kinetic = attraction = repulsion = 0.0
    for r1, r2 in ((r, x * r), (x * r, r)):
        w = weight * r1**2 * r2**2
        f = np.exp(-a * r1 - b * r2)
        g = sym * np.exp(-b * r1 - a * r2)
        density = (f + g)**2
        gradient = (a * f + b * g)**2 + (b * f + a * g)**2
        norm += np.sum(w * density)
        kinetic += 0.5 * np.sum(w * gradient)
        attraction -= np.sum(w * density * (1 / r1 + 1 / r2))
        repulsion += np.sum(w * density / r)
    return kinetic / norm, attraction / norm, repulsion / norm


def best_at_ratio(t, sym):
    """Lowest energy at fixed t = b/a, and the exponent a that gives it."""
    kinetic, attraction, repulsion = parts_formula(1.0, t, sym)
    potential = attraction + repulsion
    return -potential**2 / (4 * kinetic), -potential / (2 * kinetic)


# Angular average of 1/r12 at fixed radii equals 1/(larger radius).
average = quad(lambda c: 0.5 / np.sqrt(1.3**2 + 0.7**2 - 2 * 1.3 * 0.7 * c),
               -1, 1)[0]
assert abs(average - 1 / 1.3) < 1e-10

# Closed formulas against direct quadrature, for both kinds of function.
for a_test, b_test in ((1.0, 0.25), (0.8, 0.6), (1.3, 0.4), (0.7, 0.7)):
    for sym in (0, 1):
        assert np.allclose(parts_formula(a_test, b_test, sym),
                           parts_quadrature(a_test, b_test, sym), atol=1e-8)

# One exponent: minimize the quadrature energy numerically.
one = minimize_scalar(lambda z: sum(parts_quadrature(z, z, 0)),
                      bounds=(0.3, 1.2), method="bounded",
                      options={"xatol": 1e-9})
zeta = 1 - 5 / 16
energy_one = -zeta**2
assert abs(one.x - zeta) < 1e-5 and abs(one.fun - energy_one) < 1e-8
assert energy_one > THRESHOLD

# Two exponents: one-variable curve against free two-variable minimization.
ratios = np.linspace(0.005, 1.0, 2000)
curve = np.array([best_at_ratio(t, 1)[0] for t in ratios])
found = minimize_scalar(lambda t: best_at_ratio(t, 1)[0], bounds=(0.1, 0.5),
                        method="bounded", options={"xatol": 1e-10})
t_best = found.x
energy_two, a_best = best_at_ratio(t_best, 1)
b_best = t_best * a_best
free = minimize(lambda p: sum(parts_quadrature(abs(p[0]), abs(p[1]), 1)),
                [0.9, 0.4], method="Nelder-Mead",
                options={"xatol": 1e-7, "fatol": 1e-12})
assert np.allclose(sorted(np.abs(free.x)), [b_best, a_best], atol=1e-4)
assert abs(free.fun - energy_two) < 1e-8
assert energy_two <= curve.min() + 1e-12
assert energy_two < THRESHOLD
assert abs(energy_one + 0.4727) < 5e-5 and abs(energy_two + 0.5133) < 5e-5
assert np.argmax(curve) == len(curve) - 1
assert abs(curve[-1] - one.fun) < 1e-8

# Range of exponent ratios for which the symmetrized function binds.
crossings = np.where(np.diff(np.sign(curve - THRESHOLD)) != 0)[0]
assert len(crossings) == 2
t_low, t_high = [brentq(lambda t: best_at_ratio(t, 1)[0] - THRESHOLD,
                        ratios[i], ratios[i + 1]) for i in crossings]

# The unsymmetrized product never binds, whatever its two exponents.
product_curve = np.array([best_at_ratio(t, 0)[0] for t in ratios])
assert np.all(product_curve > THRESHOLD)

# Energy parts, taken from quadrature, behind the explanation of binding.
parts_one = np.array(parts_quadrature(zeta, zeta, 0))
parts_product = np.array(parts_quadrature(a_best, b_best, 0))
parts_two = np.array(parts_quadrature(a_best, b_best, 1))
s2_best = overlap_squared(a_best, b_best)
kinetic_drop = s2_best * (a_best - b_best)**2 / (2 * (1 + s2_best))
change_sym = parts_two - parts_product
change_one = parts_two - parts_one
assert abs(change_sym[0] + kinetic_drop) < 1e-8
assert abs(change_sym[1]) < 1e-8
assert 0 < change_sym[2] < kinetic_drop
assert change_one[0] > 0 and change_one[1] > 0 and change_one[2] < 0
assert abs(parts_two.sum() + parts_two[0]) < 1e-7

# Exact rational trial point that proves binding by hand.
a_hand, b_hand = Fraction(1), Fraction(1, 4)
hand_parts = parts_formula(a_hand, b_hand, 1)
energy_hand = sum(hand_parts)
assert energy_hand < Fraction(-1, 2)
assert abs(float(energy_hand) - sum(parts_quadrature(1.0, 0.25, 1))) < 1e-8


def gaussian_reference(ratio, count, with_p, diagonalize):
    """Restricted Hartree-Fock and full two-electron diagonalization."""
    basis = [[0, [0.004 * ratio**k, 1.0]] for k in range(count)]
    if with_p:
        basis += [[1, [0.015 * 2.7**k, 1.0]] for k in range(7)]
    mol = gto.M(atom="H 0 0 0", charge=-1, spin=0, basis={"H": basis},
                verbose=0)
    field = scf.RHF(mol)
    field.init_guess = "1e"
    field.conv_tol = 1e-10
    field.max_cycle = 200
    energy_hf = field.kernel()
    assert field.converged
    if not diagonalize:
        return energy_hf, None
    orbitals = field.mo_coeff
    n = orbitals.shape[1]
    h = orbitals.T @ field.get_hcore() @ orbitals
    eri = ao2mo.restore(1, ao2mo.kernel(mol, orbitals), n)
    matrix = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    matrix = matrix + np.kron(h, np.eye(n)) + np.kron(np.eye(n), h)
    lowest = eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
    return energy_hf, lowest


energy_hf, energy_s = gaussian_reference(2.6, 14, False, True)
energy_hf_check, _ = gaussian_reference(2.2, 17, False, False)
_, energy_sp = gaussian_reference(2.6, 14, True, True)
assert abs(energy_hf - energy_hf_check) < 1e-4
assert THRESHOLD < energy_hf < energy_one
assert energy_s < energy_two
assert energy_sp < energy_s - 0.005


def show_parts(label, parts):
    print(f"{label}: kinetic {parts[0]*EV:.3f} eV")
    print(f"  attraction {parts[1]*EV:.3f} eV, repulsion {parts[2]*EV:.3f} eV")
    print(f"  sum {parts.sum()*EV:.3f} eV")


print(f"1 hartree = {EV:.5f} eV; 1 bohr = {ANG:.6f} angstrom")
print(f"threshold: {THRESHOLD:.4f} hartree = {THRESHOLD*EV:.3f} eV")
print(f"one exponent: zeta = {zeta:.4f} (atomic units)")
print(f"one-exponent energy: {energy_one:.4f} hartree = {energy_one*EV:.3f} eV")
print(f"  above threshold by {(energy_one-THRESHOLD)*EV:.3f} eV")
print(f"two exponents: a = {a_best:.4f}, b = {b_best:.4f} (atomic units)")
print(f"  ratio t = b/a = {t_best:.4f}, S^2 = {s2_best:.4f}")
print(f"two-exponent energy: {energy_two:.4f} hartree = {energy_two*EV:.3f} eV")
print(f"  below threshold by {(THRESHOLD-energy_two)*EV:.3f} eV")
print(f"mean radius 3/(2 zeta): {1.5/zeta*ANG:.3f} angstrom")
print(f"mean radius 3/(2a): {1.5/a_best*ANG:.3f} angstrom")
print(f"mean radius 3/(2b): {1.5/b_best*ANG:.3f} angstrom")
print("hand point a = 1, b = 1/4 (atomic units, exact):")
print(f"  S^2 = {overlap_squared(a_hand, b_hand)}")
print(f"  J = {coulomb(a_hand, b_hand)}")
print(f"  K = {overlap_squared(a_hand, b_hand)*5*(a_hand+b_hand)/16}")
print(f"  T = {hand_parts[0]}")
print(f"  V_ne = {hand_parts[1]}, V_ee = {hand_parts[2]}")
print(f"  E = {energy_hand} = {float(energy_hand):.5f} hartree")
print(f"  below threshold by {(THRESHOLD-float(energy_hand))*EV:.3f} eV")
print("best energy minus threshold at fixed t (eV):")
for t in (1.0, 0.7, 0.5, 0.3, 0.2, 0.1):
    e_sym = (best_at_ratio(t, 1)[0] - THRESHOLD) * EV
    e_prod = (best_at_ratio(t, 0)[0] - THRESHOLD) * EV
    print(f"  t = {t:.1f}: symmetrized {e_sym:+.3f}, product {e_prod:+.3f}")
print(f"symmetrized function binds for {t_low:.4f} < t < {t_high:.4f}")
show_parts("one exponent", parts_one)
show_parts("product at best a, b", parts_product)
show_parts("symmetrized at best a, b", parts_two)
print("change on symmetrizing, same a and b:")
print(f"  kinetic {change_sym[0]*EV:+.3f} eV")
print(f"  repulsion {change_sym[2]*EV:+.3f} eV")
print("change from one exponent to two:")
print(f"  kinetic {change_one[0]*EV:+.3f} eV")
print(f"  attraction {change_one[1]*EV:+.3f} eV")
print(f"  repulsion {change_one[2]*EV:+.3f} eV")
print("finite-basis references, energy minus threshold:")
print(f"  restricted Hartree-Fock: {(energy_hf-THRESHOLD)*EV:+.3f} eV")
print(f"  two-electron, s only: {(energy_s-THRESHOLD)*EV:+.3f} eV")
print(f"  two-electron, s and p: {(energy_sp-THRESHOLD)*EV:+.3f} eV")
print("PASS")
```

It prints:

```
1 hartree = 27.21139 eV; 1 bohr = 0.529177 angstrom
threshold: -0.5000 hartree = -13.606 eV
one exponent: zeta = 0.6875 (atomic units)
one-exponent energy: -0.4727 hartree = -12.862 eV
  above threshold by 0.744 eV
two exponents: a = 1.0392, b = 0.2832 (atomic units)
  ratio t = b/a = 0.2725, S^2 = 0.3051
two-exponent energy: -0.5133 hartree = -13.968 eV
  below threshold by 0.362 eV
mean radius 3/(2 zeta): 1.155 angstrom
mean radius 3/(2a): 0.764 angstrom
mean radius 3/(2b): 2.803 angstrom
hand point a = 1, b = 1/4 (atomic units, exact):
  S^2 = 4096/15625
  J = 29/125
  K = 64/625
  T = 298393/631072
  V_ne = -5/4, V_ee = 5225/19721
  E = -323247/631072 = -0.51222 hartree
  below threshold by 0.332 eV
best energy minus threshold at fixed t (eV):
  t = 1.0: symmetrized +0.744, product +0.744
  t = 0.7: symmetrized +0.535, product +0.707
  t = 0.5: symmetrized +0.092, product +0.612
  t = 0.3: symmetrized -0.352, product +0.408
  t = 0.2: symmetrized -0.289, product +0.255
  t = 0.1: symmetrized -0.060, product +0.092
symmetrized function binds for 0.0501 < t < 0.4665
one exponent: kinetic 12.862 eV
  attraction -37.416 eV, repulsion 11.692 eV
  sum -12.862 eV
product at best a, b: kinetic 15.786 eV
  attraction -35.986 eV, repulsion 7.076 eV
  sum -13.125 eV
symmetrized at best a, b: kinetic 13.968 eV
  attraction -35.986 eV, repulsion 8.050 eV
  sum -13.968 eV
change on symmetrizing, same a and b:
  kinetic -1.818 eV
  repulsion +0.975 eV
change from one exponent to two:
  kinetic +1.106 eV
  attraction +1.430 eV
  repulsion -3.642 eV
finite-basis references, energy minus threshold:
  restricted Hartree-Fock: +0.328 eV
  two-electron, s only: -0.394 eV
  two-electron, s and p: -0.723 eV
PASS
```
